# Exponential Beam-Induced Current at a Perpendicular Junction by Reciprocity: a program that tests the result

```python
"""Electron-beam-induced current (EBIC) at a junction perpendicular to the surface.

Result under test: in the region x > 0, z > 0 (junction edge x = 0, surface z = 0)
with no surface recombination, a generation volume of fixed shape that stays in
x > 0 gives a current I = I_G * M * exp(-x_b / L), exactly exponential in x_b.
Symbols: x_b beam position, L diffusion length, D diffusivity, S surface
recombination velocity, s = S/D, v junction collection velocity, a radius of a
uniform hemispherical generation volume, M its shape factor, I_G = e * generation
rate, phi collection probability. Tests use the scaled units L = D = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu
from scipy.special import k0


# ---------- derived formulas, scaled units ----------
def shape_factor(u):
    return 3 * (u * np.cosh(u) - np.sinh(u)) / u**3


def phi_surface(x, z, s):
    """Collection probability with surface recombination s."""
    def amplitude(k):
        mu = np.sqrt(k * k + 1)
        return k * np.exp(-mu * z) / (mu**2 * (mu + s))
    value = quad(amplitude, 0, np.inf, weight="sin", wvar=x,
                 epsabs=1e-10, limlst=300, limit=300)[0]
    return np.exp(-x) - 2 * s / np.pi * value


def back_contact_loss(x, z, depth):
    """Amount taken from phi by an absorbing plane at the given depth."""
    def integrand(k):
        mu = np.sqrt(k * k + 1)
        ratio = ((np.exp(-mu * (depth - z)) + np.exp(-mu * (depth + z)))
                 / (1 + np.exp(-2 * mu * depth)))
        return k * np.sin(k * x) * ratio / mu**2
    return 2 / np.pi * quad(integrand, 0, 40 / (depth - z),
                            epsabs=1e-13, limit=500)[0]


# ---------- forward problem: density from a source, then junction flux ----------
def forward_collection(sources, h, s=0.0, v=np.inf, depth=8.0,
                       back_absorbs=False, length=10.0):
    """Finite-volume solution; returns the collected fraction for each source."""
    nx, nz = int(round(length / h)), int(round(depth / h))
    x = (np.arange(nx) + 0.5) * h
    z = (np.arange(nz) + 0.5) * h
    X, Z = np.meshgrid(x, z, indexing="ij")
    junction = h / (h / 2 + (0.0 if np.isinf(v) else 1 / v))
    surface = h / (h / 2 + 1 / s) if s > 0 else 0.0
    dx, dz = np.full(nx, 2.0), np.full(nz, 2.0)
    dx[0], dx[-1] = 1 + junction, 1.0
    dz[0], dz[-1] = 1 + surface, 3.0 if back_absorbs else 1.0
    tx = diags([-np.ones(nx - 1), dx, -np.ones(nx - 1)], [-1, 0, 1])
    tz = diags([-np.ones(nz - 1), dz, -np.ones(nz - 1)], [-1, 0, 1])
    matrix = (kron(tx, identity(nz)) + kron(identity(nx), tz)
              + h * h * identity(nx * nz)).tocsc()
    solver = splu(matrix)
    collected = []
    for source in sources:
        g = source(X, Z)
        density = solver.solve((g / g.sum()).ravel()).reshape(nx, nz)
        collected.append(junction * density[0].sum())
    return np.array(collected)


def cell_source(x0, z0, h):
    return lambda X, Z: ((abs(X - x0) < 0.4 * h)
                         & (abs(Z - z0) < 0.4 * h)).astype(float)


def hemisphere_source(xb, a):
    """Uniform hemisphere integrated along y."""
    return lambda X, Z: np.sqrt(np.maximum(a * a - (X - xb)**2 - Z**2, 0))


h = 0.05
# exponential law and shape factor for an extended source, no surface loss
beam = np.array([1.0, 2.0, 3.0])
a_test = 0.5
scan = [hemisphere_source(b, a_test) for b in beam]
fine = forward_collection(scan, h)
coarse = forward_collection(scan, 2 * h)
law = shape_factor(a_test) * np.exp(-beam)
law_error = np.max(abs(fine / law - 1))
grid_shift = np.max(abs(fine / coarse - 1))
assert law_error < 2e-3          # second-order grid error; M differs from 1 by 2.5e-2

# finite surface recombination: forward flux against the integral formula
s_test = 2.0
points = [1.025, 2.025, 3.025]
z_test = 0.325
cells = [cell_source(p, z_test, h) for p in points]
lossy = forward_collection(cells, h, s=s_test)
lossy_formula = np.array([phi_surface(p, z_test, s_test) for p in points])
surface_error = np.max(abs(lossy - lossy_formula))
assert surface_error < 2e-3
slopes = -np.diff(np.log(lossy))
assert abs(slopes[0] - slopes[1]) > 0.02     # no longer a single exponential

# finite collection velocity changes only the amplitude
v_test = 3.0
slow = forward_collection(cells, h, v=v_test)
velocity_error = np.max(abs(slow * (1 + 1 / v_test) / np.exp(-np.array(points)) - 1))
assert velocity_error < 2e-3

# absorbing back contact
shallow = forward_collection(cells, h, depth=2.0, back_absorbs=True)
shallow_formula = np.array([np.exp(-p) - back_contact_loss(p, z_test, 2.0)
                            for p in points])
back_error = np.max(abs(shallow - shallow_formula))
assert back_error < 2e-3


# three-dimensional point source: image density, numerical gradient, junction flux
def image_density(x, y, z, x0, z0):
    total = 0.0
    for sign_x in (1, -1):
        for sign_z in (1, -1):
            r = np.sqrt((x - sign_x * x0)**2 + y * y + (z - sign_z * z0)**2)
            total += sign_x * np.exp(-r) / (4 * np.pi * r)
    return total


image_error = 0.0
for x0, z0 in ((0.8, 0.3), (1.5, 1.0)):
    step = 1e-4
    flux = lambda y, z: (image_density(step, y, z, x0, z0)
                         - image_density(-step, y, z, x0, z0)) / (2 * step)
    total_flux = 2 * dblquad(flux, 0, 25, 0, 25, epsabs=1e-7, epsrel=1e-6)[0]
    image_error = max(image_error, abs(total_flux / np.exp(-x0) - 1))
assert image_error < 1e-5

# spherical mean of a non-planar solution of (laplacian w = w)
radius, centre_x, centre_z = 1.5, 0.3, -0.2
cos_t, weight = np.polynomial.legendre.leggauss(30)
angle = np.arange(60) * 2 * np.pi / 60
sin_t = np.sqrt(1 - cos_t**2)
w = lambda x, z: np.cos(x) * np.exp(np.sqrt(2) * z)
values = w(centre_x + radius * sin_t[:, None] * np.cos(angle)[None, :],
           centre_z + radius * cos_t[:, None])
sphere_mean = np.sum(weight * values.mean(axis=1)) / 2
assert abs(sphere_mean / w(centre_x, centre_z) - np.sinh(radius) / radius) < 1e-10

# converse: a depth-dependent decay constant is excluded by the equation
xs, zs = sp.symbols("x z", real=True)
kappa = sp.Function("kappa")(zs)
trial = sp.exp(-kappa * xs)
residual = sp.expand(sp.simplify(
    (sp.diff(trial, xs, 2) + sp.diff(trial, zs, 2)) / trial - 1))
assert sp.simplify(residual.coeff(xs, 2) - sp.diff(kappa, zs)**2) == 0
assert sp.simplify(residual.coeff(xs, 0) - (kappa**2 - 1)) == 0

# first-order surface loss at the surface
for x0 in (1.0, 3.0):
    small = 1e-3
    slope = (np.exp(-x0) - phi_surface(x0, 0.0, small)) / small
    assert abs(slope / (2 / np.pi * x0 * k0(x0)) - 1) < 1e-2   # next order in s

# ---------- worked example: rough values for p-type silicon ----------
temperature = 300.0          # K
mobility = 1100.0            # cm2/Vs, minority electrons
lifetime = 1e-6              # s
doping = 1e16                # cm^-3
beam_energy = 20e3           # eV
beam_current = 10e-12        # A
pair_energy = 3.6            # eV per electron-hole pair
lost_fraction = 0.1          # beam energy carried off by backscattering
a_um = 4.0                   # generation radius
wafer_um = 500.0
built_in = 0.8               # V
permittivity = 11.7
thermal_velocity = 1e7       # cm/s
series_resistance = 100.0    # ohm

thermal_voltage = const.k * temperature / const.e
D = mobility * thermal_voltage                       # cm2/s
L_cm = np.sqrt(D * lifetime)
L_um = L_cm * 1e4
u = a_um / L_um
M = shape_factor(u)
I_G = beam_current * beam_energy * (1 - lost_fraction) / pair_energy
positions = np.array([25.0, 50.0, 100.0, 150.0])
currents = I_G * M * np.exp(-positions / L_um)

print(f"temperature: {temperature:.0f} K")
print(f"electron mobility: {mobility:.0f} cm2/Vs")
print(f"lifetime: {lifetime*1e6:.1f} us")
print(f"acceptor doping: {doping:.1e} cm^-3")
print(f"beam energy: {beam_energy/1e3:.0f} keV")
print(f"beam current: {beam_current*1e12:.0f} pA")
print(f"pair creation energy: {pair_energy:.1f} eV")
print(f"backscattered energy fraction: {lost_fraction:.2f}")
print(f"generation radius a: {a_um:.1f} um")
print(f"thermal voltage: {thermal_voltage*1e3:.2f} mV")
print(f"diffusivity D: {D:.2f} cm2/s")
print(f"diffusion length L: {L_um:.2f} um")
print(f"a/L: {u:.4f}")
print(f"shape factor M: {M:.6f}")
print(f"generation current I_G: {I_G*1e9:.2f} nA")
for position, current in zip(positions, currents):
    print(f"EBIC at x_b = {position:.0f} um: {current*1e9:.3f} nA")

# surface recombination, point source at the mean depth of the hemisphere
mean_depth = quad(lambda z: z * (a_um**2 - z**2), 0, a_um)[0] / quad(
    lambda z: a_um**2 - z**2, 0, a_um)[0]
print(f"mean generation depth: {mean_depth:.2f} um")
for S in (100.0, 1e5):
    s_scaled = S * L_cm / D
    phis = [phi_surface(p / L_um, mean_depth / L_um, s_scaled) for p in (50.0, 150.0)]
    losses = [1 - f / np.exp(-p / L_um) for f, p in zip(phis, (50.0, 150.0))]
    apparent = 100.0 / np.log(phis[0] / phis[1])
    assert 0 < phis[1] < phis[0] < 1 and apparent < L_um
    print(f"S = {S:.0f} cm/s: S L/D = {s_scaled:.4f}")
    print(f"  current loss at 50 um: {100*losses[0]:.2f} %")
    print(f"  current loss at 150 um: {100*losses[1]:.2f} %")
    print(f"  apparent L from 50 and 150 um: {apparent:.2f} um")

back = back_contact_loss(150 / L_um, mean_depth / L_um, wafer_um / L_um)
print(f"wafer thickness: {wafer_um:.0f} um")
print(f"back-contact loss at 150 um: {100*back/np.exp(-150/L_um):.4f} %")

# beam on the junction edge: upper bound with full collection on the far side
slice_density = lambda xi: 3 * (a_um**2 - xi**2) / (4 * a_um**3)
overlap = 0.5 + quad(lambda xi: slice_density(xi) * np.exp(-xi / L_um), 0, a_um)[0]
assert overlap < 1 < M
print(f"x_b = 0, upper bound on collected fraction: {overlap:.5f}")
print(f"x_b = 0, excess of extrapolated law over it: {100*(M/overlap-1):.2f} %")

depletion_um = np.sqrt(2 * permittivity * const.epsilon_0 * built_in
                       / (const.e * doping * 1e6)) * 1e6
print(f"built-in voltage: {built_in:.1f} V")
print(f"relative permittivity: {permittivity:.1f}")
print(f"depletion width (one-sided): {depletion_um:.3f} um")
print(f"amplitude shift if origin is off by it: {100*np.expm1(depletion_um/L_um):.2f} %")
print(f"junction collection velocity: {thermal_velocity:.1e} cm/s")
amplitude_loss = 1 - 1 / (1 + D / (thermal_velocity * L_cm))
print(f"amplitude loss from finite velocity: {100*amplitude_loss:.4f} %")

# time-averaged excess density at its spatial peak: centre of the hemisphere,
# reflecting surface; just after a beam electron arrives the density is higher
rate = I_G / const.e
a_cm = a_um * 1e-4
peak_bound = 3 * rate / (4 * np.pi * D * a_cm)
peak = 3 * rate / (2 * np.pi * D * a_cm**3) * quad(
    lambda r: r * np.exp(-r / L_cm), 0, a_cm, epsabs=0)[0]
assert 0.9 * peak_bound < peak < peak_bound
print(f"peak time-averaged excess electron density: {peak:.2e} cm^-3")
print(f"peak time-averaged density / doping: {peak/doping:.2e}")
print(f"series resistance: {series_resistance:.0f} ohm")
print(f"largest self-bias / thermal voltage: {I_G*series_resistance/thermal_voltage:.1e}")

print(f"forward solution vs exponential law, max relative error: {law_error:.1e}")
print(f"grid shift, step 0.10 L to 0.05 L: {grid_shift:.1e}")
print(f"finite-S formula, max absolute error: {surface_error:.1e}")
print(f"finite-v formula, max relative error: {velocity_error:.1e}")
print(f"back-contact formula, max absolute error: {back_error:.1e}")
print(f"3D image-source flux, max relative error: {image_error:.1e}")
print("tests ok")
```

Printed output:

```
temperature: 300 K
electron mobility: 1100 cm2/Vs
lifetime: 1.0 us
acceptor doping: 1.0e+16 cm^-3
beam energy: 20 keV
beam current: 10 pA
pair creation energy: 3.6 eV
backscattered energy fraction: 0.10
generation radius a: 4.0 um
thermal voltage: 25.85 mV
diffusivity D: 28.44 cm2/s
diffusion length L: 53.33 um
a/L: 0.0750
shape factor M: 1.000563
generation current I_G: 50.00 nA
EBIC at x_b = 25 um: 31.305 nA
EBIC at x_b = 50 um: 19.589 nA
EBIC at x_b = 100 um: 7.670 nA
EBIC at x_b = 150 um: 3.003 nA
mean generation depth: 1.50 um
S = 100 cm/s: S L/D = 0.0188
  current loss at 50 um: 1.25 %
  current loss at 150 um: 2.31 %
  apparent L from 50 and 150 um: 53.02 um
S = 100000 cm/s: S L/D = 18.7524
  current loss at 50 um: 91.20 %
  current loss at 150 um: 95.66 %
  apparent L from 50 and 150 um: 38.73 um
wafer thickness: 500 um
back-contact loss at 150 um: 0.0129 %
x_b = 0, upper bound on collected fraction: 0.98621
x_b = 0, excess of extrapolated law over it: 1.46 %
built-in voltage: 0.8 V
relative permittivity: 11.7
depletion width (one-sided): 0.322 um
amplitude shift if origin is off by it: 0.60 %
junction collection velocity: 1.0e+07 cm/s
amplitude loss from finite velocity: 0.0533 %
peak time-averaged excess electron density: 6.23e+12 cm^-3
peak time-averaged density / doping: 6.23e-04
series resistance: 100 ohm
largest self-bias / thermal voltage: 1.9e-04
forward solution vs exponential law, max relative error: 1.3e-04
grid shift, step 0.10 L to 0.05 L: 4.2e-04
finite-S formula, max absolute error: 1.0e-05
finite-v formula, max relative error: 1.3e-04
back-contact formula, max absolute error: 8.7e-05
3D image-source flux, max relative error: 1.7e-09
tests ok
```
